\section*{Tangent rule for eutectic and peritectic monovariant lines}

\subsection*{Statement}

In a ternary system at constant pressure, let a liquid $L$ be in equilibrium with two solids $a$ and $b$ of fixed, different compositions. On cooling, the liquid composition $\boldsymbol\ell$ follows a curve in the composition plane. Draw the tangent to this curve at $\boldsymbol\ell$, and let it cut the straight line through $a$ and $b$ at the point $\boldsymbol s$. Then $\boldsymbol s$ is the composition of the instantaneous solid, that is, of the net solid exchanged with the liquid at that moment. If the liquid moves away from $\boldsymbol s$ on cooling, the reaction is

\begin{equation}
\begin{array}{ll}
L\to a+b & \text{for } \boldsymbol s \text{ between } a \text{ and } b \text{ (eutectic)},\\
L+a\to b & \text{for } \boldsymbol s \text{ beyond } b \text{ (peritectic)},\\
L+b\to a & \text{for } \boldsymbol s \text{ beyond } a \text{ (peritectic)}.
\end{array}
\label{eq:cases}
\end{equation}

If the liquid moves towards $\boldsymbol s$ on cooling, each arrow is reversed. The rates of change of the amounts of the solids obey the lever relation

\begin{equation}
\dot n_a\,(\boldsymbol s-\boldsymbol a)=\dot n_b\,(\boldsymbol b-\boldsymbol s).
\label{eq:lever}
\end{equation}

A line can change from eutectic to peritectic, or back, only at a point where its tangent passes through $a$ or $b$.

\subsection*{Premises and conventions}

\begin{enumerate}
\item Amounts $n_L,n_a,n_b$ are counted in moles of the three components. A composition is a point $(x,y)$ formed by the mole fractions of two components; the third fraction is $1-x-y$.
\item A dot is the derivative with respect to a parameter $\tau$ that increases along the curve in the direction of falling temperature. The curve is smooth, with $\dot{\boldsymbol\ell}\neq 0$ and $\dot{\boldsymbol\ell}$ continuous.
\item Liquid and solids exchange matter with each other and with nothing else, and $n_L>0$.
\item A solid that is being consumed is present. If $\dot n_a<0$ were required while $n_a=0$, the balance below could not be met, and the liquid could not follow the curve.
\item The point $\boldsymbol\ell$ does not lie on the line through $a$ and $b$.
\end{enumerate}

For two plane vectors write $[\boldsymbol u,\boldsymbol v]=u_xv_y-u_yv_x$. This bracket is linear in each argument, changes sign when the arguments are exchanged, and vanishes for nonzero vectors exactly when they are parallel.

\subsection*{Proof}

\paragraph{Material balance.} Conservation of the total amount and of the two chosen components gives

\begin{equation}
\dot n_L+\dot n_a+\dot n_b=0,
\qquad
\frac{d}{d\tau}\left(n_L\boldsymbol\ell+n_a\boldsymbol a+n_b\boldsymbol b\right)=0 .
\label{eq:balance}
\end{equation}

Since $\boldsymbol a$ and $\boldsymbol b$ are constant, the second equation reads $\dot n_L\boldsymbol\ell+n_L\dot{\boldsymbol\ell}+\dot n_a\boldsymbol a+\dot n_b\boldsymbol b=0$. Inserting $\dot n_L=-\dot n_a-\dot n_b$ yields

\begin{equation}
n_L\dot{\boldsymbol\ell}=\dot n_a(\boldsymbol\ell-\boldsymbol a)+\dot n_b(\boldsymbol\ell-\boldsymbol b).
\label{eq:motion}
\end{equation}

\paragraph{The instantaneous solid.} Let $\dot n_S=\dot n_a+\dot n_b$ be the net rate of solidification. For $\dot n_S\neq0$ define

\begin{equation}
\lambda=\frac{\dot n_b}{\dot n_S},\qquad
\boldsymbol s=\frac{\dot n_a\boldsymbol a+\dot n_b\boldsymbol b}{\dot n_S}
=\boldsymbol a+\lambda(\boldsymbol b-\boldsymbol a).
\label{eq:s}
\end{equation}

By its definition $\boldsymbol s$ lies on the line through $a$ and $b$. Equation~\eqref{eq:motion} becomes

\begin{equation}
n_L\dot{\boldsymbol\ell}=\dot n_S(\boldsymbol\ell-\boldsymbol s).
\label{eq:tangent}
\end{equation}

Hence $\boldsymbol\ell-\boldsymbol s$ is parallel to the tangent, so $\boldsymbol s$ also lies on the tangent. The two lines are distinct, because $\boldsymbol\ell$ is on the tangent and not on the line through $a$ and $b$. They therefore meet in one point, which is $\boldsymbol s$. Equation~\eqref{eq:tangent} also shows that the liquid moves away from $\boldsymbol s$ when $\dot n_S>0$ and towards it when $\dot n_S<0$.

\paragraph{Type of reaction.} From \eqref{eq:s},

\begin{equation}
\dot n_a=(1-\lambda)\dot n_S,\qquad \dot n_b=\lambda\dot n_S,\qquad \dot n_L=-\dot n_S .
\label{eq:rates}
\end{equation}

Take $\dot n_S>0$, so that liquid is consumed. For $0<\lambda<1$ the point $\boldsymbol s$ is between the solids and both of them form. For $\lambda>1$ it is beyond $b$; then $\dot n_b>0$ and $\dot n_a<0$, so $a$ is consumed and $b$ forms. For $\lambda<0$ the roles of the solids are exchanged. These are the three cases of \eqref{eq:cases}. For $\dot n_S<0$ all three rates in \eqref{eq:rates} change sign at given $\lambda$, which reverses the arrows.

\paragraph{Lever.} Since $\boldsymbol s-\boldsymbol a=\lambda(\boldsymbol b-\boldsymbol a)$ and $\boldsymbol b-\boldsymbol s=(1-\lambda)(\boldsymbol b-\boldsymbol a)$, both sides of \eqref{eq:lever} equal $\lambda(1-\lambda)\dot n_S(\boldsymbol b-\boldsymbol a)$. The segments are directed: beyond $b$ the vector $\boldsymbol b-\boldsymbol s$ points backwards, and the ratio $\dot n_a/\dot n_b$ is negative.

\paragraph{Explicit rates.} Let $D=[\boldsymbol b-\boldsymbol a,\boldsymbol\ell-\boldsymbol a]$, which is nonzero by premise 5. Take the bracket of $\boldsymbol\ell-\boldsymbol b$ with both sides of \eqref{eq:motion}. The term in $\dot n_b$ drops out, and $[\boldsymbol\ell-\boldsymbol b,\boldsymbol\ell-\boldsymbol a]=-D$. The bracket of $\boldsymbol\ell-\boldsymbol a$ with \eqref{eq:motion} removes the term in $\dot n_a$, and $[\boldsymbol\ell-\boldsymbol a,\boldsymbol\ell-\boldsymbol b]=D$. Thus

\begin{equation}
\dot n_a=n_L\frac{[\boldsymbol b-\boldsymbol\ell,\dot{\boldsymbol\ell}]}{D},\qquad
\dot n_b=n_L\frac{[\boldsymbol\ell-\boldsymbol a,\dot{\boldsymbol\ell}]}{D},\qquad
\dot n_S=n_L\frac{[\boldsymbol b-\boldsymbol a,\dot{\boldsymbol\ell}]}{D}.
\label{eq:explicit}
\end{equation}

The third rate is the sum of the first two. It vanishes when the tangent is parallel to the line through $a$ and $b$. Then no point $\boldsymbol s$ exists, and one solid turns into the other while the amount of liquid is momentarily stationary.

\paragraph{Change of character.} On a eutectic stretch $\dot n_a$ and $\dot n_b$ are both positive. By \eqref{eq:explicit}, their ratios to $n_L$ are continuous along the curve. To reach a peritectic stretch, where one solid is consumed, one of the two rates must first pass through zero. They cannot vanish together, since \eqref{eq:motion} would then give $\dot{\boldsymbol\ell}=0$. If $\dot n_a=0$, then $\lambda=1$ and $\boldsymbol s=\boldsymbol b$: the tangent passes through $b$. If $\dot n_b=0$, it passes through $a$. The same argument, read backwards along the curve, covers the change from peritectic to eutectic. Conversely, where $\lambda$ crosses 1 with $\dot n_S>0$, the sign of $\dot n_a$ changes and so does the character of the line. $\blacksquare$

\subsection*{Illustration: the boundary between lime and C$_3$S}

In CaO--Al$_2$O$_3$--SiO$_2$ let $a$ be lime, CaO, and $b$ be C$_3$S, that is, 3CaO$\cdot$SiO$_2$, both treated as solids of fixed composition. Let $x$ and $y$ be the mole fractions of Al$_2$O$_3$ and SiO$_2$. One formula unit of C$_3$S holds four oxide units, one of them SiO$_2$, so $\boldsymbol a=(0,0)$ and $\boldsymbol b=(0,1/4)$. The liquid boundary is represented by a model curve,

\begin{equation}
y=f(x)=c_0-c_1x+c_2x^2,
\label{eq:curve}
\end{equation}

with assumed coefficients $c_0=0.28$, $c_1=1.2$ and $c_2=1.5$. The temperature is assumed to fall towards larger $x$. The numbers below are results of this model.

With $\tau=x$ the tangent vector is $(1,f')$, and $D=-x/4$. Equation~\eqref{eq:explicit} gives $\dot n_S=n_L/x>0$, so the liquid moves away from $\boldsymbol s$. The tangent cuts the line $x=0$ at $y_s=f-xf'$, hence

\begin{equation}
y_s=c_0-c_2x^2,\qquad \lambda=4y_s=4\left(c_0-c_2x^2\right).
\label{eq:lam}
\end{equation}

At $x_1=0.1$ this gives $\lambda=1.06$. The intersection is beyond C$_3$S, and the reaction is $L+\text{CaO}\to\text{C}_3\text{S}$. By \eqref{eq:rates}, the ratio of lime consumed to C$_3$S formed is $(\lambda-1)/\lambda$ in oxide moles. Each mole of C$_3$S formula units therefore takes $4(\lambda-1)/\lambda=0.226$ mol of CaO from solid lime; the liquid supplies the other 2.77 mol of CaO and 1 mol of SiO$_2$.

At $x_2=0.2$ the result is $\lambda=0.880$. The intersection is between the solids, and the reaction is $L\to\text{CaO}+\text{C}_3\text{S}$, with a fraction 0.120 of the new solid, in oxide moles, being lime.

The character changes where $\lambda=1$, that is, where the tangent passes through C$_3$S:

\begin{equation}
x^*=\sqrt{\frac{c_0-1/4}{c_2}}=0.141.
\label{eq:xstar}
\end{equation}

The amount of lime shows the change. Let an amount $n_1$ of liquid start at $x_1$ together with $0.05\,n_1$ of lime and no C$_3$S. From $\dot n_L=-n_L/x$ it follows that $n_L=n_1x_1/x$. Integrating $\dot n_a=(1-\lambda)n_L/x$ from $x_1$ to $x$ gives

\begin{equation}
\frac{n_a(x)}{n_1}=0.05+x_1\left[(1-4c_0)\left(\frac1{x_1}-\frac1x\right)+4c_2(x-x_1)\right].
\label{eq:lime}
\end{equation}

Lime is consumed up to $x^*$ and forms again beyond it. At $x^*$ its amount has its minimum, $0.0397\,n_1$. This is positive, so lime is present along the whole peritectic stretch from $x_1$ to $x^*$, as premise 4 requires.